# The Normalized Charge–Voltage Relation of a Long MOS Transistor: verification in Python

```python
# Result under test: in a long n-channel MOS transistor the inversion charge obeys
#     2 q + ln q = v_p - v
# q   = Q / (2 n Cox UT), Q = magnitude of inversion charge per area
# v   = V / UT, V = electron quasi-Fermi (channel) voltage, UT = k T / e
# v_p = V_P / UT, V_P = psi_p - 2 phi_f - UT ln(2 n / (n - 1))
# psi_p = surface potential that balances the gate with no electrons present
# n   = minus the slope of Q / Cox against surface potential at psi_p
# gamma = sqrt(2 e eps_si NA) / Cox. Charges called "volts" are divided by Cox.
# All voltages refer to the substrate. SI units inside, engineering units printed.
from types import SimpleNamespace
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import lambertw

# Rough parameters of a 180 nm generation device with a long channel
T_ROOM = 300.0
t_ox, doping = 4e-9, 4e23
width, length, mobility = 10e-6, 1e-6, 0.03
ni_300, gap = 1e16, 1.12
eps_si, eps_ox = 11.7 * sc.epsilon_0, 3.9 * sc.epsilon_0
c_ox = eps_ox / t_ox
gamma = np.sqrt(2 * sc.e * eps_si * doping) / c_ox
vg_example, vd_example = 1.2, 1.2


def bias(vg, temp=T_ROOM):
    """Pinch-off quantities of the charge model at one gate voltage."""
    ut = sc.k * temp / sc.e
    ni = ni_300 * (temp / 300) ** 1.5 * np.exp(
        -gap * sc.e / (2 * sc.k) * (1 / temp - 1 / 300))
    phi_f = ut * np.log(doping / ni)
    v_fb = -(gap / 2 + phi_f)
    drive = vg - v_fb
    root = np.sqrt(drive - ut + gamma**2 / 4) - gamma / 2
    psi_p = root**2 + ut
    n = 1 + gamma / (2 * root)
    v_pinch = psi_p - 2 * phi_f - ut * np.log(2 * n / (n - 1))
    return SimpleNamespace(ut=ut, phi_f=phi_f, v_fb=v_fb, drive=drive,
                           psi_p=psi_p, n=n, v_pinch=v_pinch)


def model_q(b, v_channel):
    """Solution of 2 q + ln q = (V_P - V) / UT."""
    return 0.5 * lambertw(2 * np.exp((b.v_pinch - v_channel) / b.ut)).real


nodes, weights = np.polynomial.legendre.leggauss(160)


def poisson(b, v_channel):
    """Surface potential and electron charge (volts) from the Poisson equation."""
    shift = (2 * b.phi_f + v_channel) / b.ut

    def field(u):
        return np.sqrt(np.exp(-u) + u - 1
                       + np.exp(u - shift) - (u + 1) * np.exp(-shift))

    def balance(psi):
        return b.drive - psi - gamma * np.sqrt(b.ut) * field(psi / b.ut)

    psi_s = brentq(balance, b.ut, b.drive, xtol=1e-14)
    top = psi_s / b.ut
    low = max(1.0, top - 40)
    u = low + (top - low) * (nodes + 1) / 2
    integral = (top - low) / 2 * np.sum(weights * np.exp(u - shift) / field(u))
    return psi_s, gamma * np.sqrt(b.ut) / 2 * integral


b = bias(vg_example)
ut = b.ut
charge_unit = 2 * b.n * ut

# Slope and zero of the electron-free gate balance, by finite differences
def linear_source(psi):
    return b.drive - psi - gamma * np.sqrt(psi - ut)


step = 1e-4
slope = (linear_source(b.psi_p + step) - linear_source(b.psi_p - step)) / (2 * step)
assert abs(linear_source(b.psi_p)) < 1e-12
assert abs(slope + b.n) < 1e-6

# Integrate drift plus diffusion along the channel; V follows from I = mu W Q dV/dx
i_spec = 2 * b.n * mobility * c_ox * ut**2 * width / length


def model_current(v_drain):
    q_s, q_d = model_q(b, 0.0), model_q(b, v_drain)
    return i_spec * (q_s**2 + q_s - q_d**2 - q_d)


vd_transport = 0.75
current_trial = model_current(vd_transport)


def channel(position, state):
    charge = b.n * c_ox * (b.psi_p - state[0])
    drift_factor = mobility * width * charge
    diffusion_factor = mobility * width * ut * b.n * c_ox
    return [current_trial * length / (drift_factor + diffusion_factor),
            current_trial * length / drift_factor]


start = [b.psi_p - 2 * ut * model_q(b, 0.0), 0.0]
path = solve_ivp(channel, (0, 1), start, method="DOP853", rtol=1e-11, atol=1e-13)
assert path.success
q_path = (b.psi_p - path.y[0]) / (2 * ut)
invariant = 2 * q_path + np.log(q_path) + path.y[1] / ut
transport_error = np.max(np.abs(invariant - b.v_pinch / ut))
end_error = abs(path.y[1, -1] - vd_transport)
assert transport_error < 1e-6
assert end_error < 1e-6

# Charge law against Poisson, from weak to strong inversion.
# 5 percent allows for the tangent and the constant layer thickness.
worst = 0.0
for vg in (0.3, 0.6, 1.2, 1.8):
    bb = bias(vg)
    for v_channel in np.linspace(0, 1, 11):
        reference = poisson(bb, v_channel)[1]
        model = 2 * bb.n * bb.ut * model_q(bb, v_channel)
        worst = max(worst, abs(model / reference - 1))
assert worst < 0.05

# Integration constant, read from the Poisson charge deep in weak inversion
v_weak = b.v_pinch + 10 * ut
psi_weak, charge_weak = poisson(b, v_weak)
q_weak = charge_weak / charge_unit
vp_poisson = 2 * q_weak + np.log(q_weak) + v_weak / ut
assert abs(vp_poisson - b.v_pinch / ut) < 0.03

# Error of the relation at the source, from a root of the charge-sheet equations
def sheet_balance(psi):
    return b.drive - psi - gamma * np.sqrt(
        psi - ut + ut * np.exp((psi - 2 * b.phi_f) / ut))


psi_sheet = brentq(sheet_balance, 2 * ut, b.drive, xtol=1e-14)
bulk_sheet = gamma * np.sqrt(psi_sheet - ut)
bulk_pinch = gamma * np.sqrt(b.psi_p - ut)
charge_sheet = b.drive - psi_sheet - bulk_sheet
q_sheet = charge_sheet / charge_unit
tangent_error = 2 * q_sheet - (b.psi_p - psi_sheet) / ut
thinning = np.log((charge_sheet + 2 * bulk_sheet) / (2 * bulk_pinch))
sheet_deviation = 2 * q_sheet + np.log(q_sheet) - b.v_pinch / ut
assert abs(sheet_deviation - (tangent_error - thinning)) < 1e-8
assert tangent_error > 0 and thinning > 0

# Layer thickness = sheet charge / surface density, from the Poisson solution
psi_source, charge_source = poisson(b, 0.0)
density_source = doping * np.exp((psi_source - 2 * b.phi_f) / ut)
density_weak = doping * np.exp((psi_weak - 2 * b.phi_f - v_weak) / ut)
thick_source = charge_source * c_ox / (sc.e * density_source)
thick_weak = charge_weak * c_ox / (sc.e * density_weak)
thinning_poisson = np.log(thick_weak / thick_source)
assert abs(thinning_poisson - thinning) < 0.04
q_source_poisson = charge_source / charge_unit
poisson_deviation = (2 * q_source_poisson + np.log(q_source_poisson)
                     - b.v_pinch / ut)

# Drain current against the integral of the Poisson charge over channel voltage
v_nodes = vd_example * (nodes + 1) / 2
charge_nodes = np.array([poisson(b, v)[1] for v in v_nodes])
current_poisson = (mobility * c_ox * width / length * vd_example / 2
                   * np.sum(weights * charge_nodes))
current_model = model_current(vd_example)
assert abs(current_model / current_poisson - 1) < 0.05

# Rough sizes of neglected effects in the same device, from simple formulas.
# The velocity saturation loss depends strongly on the assumed velocity-field law.
v_sat, n_c, n_gate = 1e5, 2.8e25, 1e26
critical_field = 2 * v_sat / mobility
def velocity_loss(l):
    return 1 - 1 / (1 + b.v_pinch / (critical_field * l))


depletion = np.sqrt(2 * eps_si * psi_source / (sc.e * doping))
decay = np.sqrt(eps_si / eps_ox * t_ox * depletion)
v_ox = b.drive - psi_source
field_ox = v_ox / t_ox
field_source = c_ox * (bulk_sheet + charge_source / 2) / eps_si
field_pinch = c_ox * bulk_pinch / eps_si
mobility_spread = (field_source / field_pinch) ** (1 / 3) - 1
mass = 0.916 * sc.m_e
level = 2.338 * (sc.hbar**2 / (2 * mass)) ** (1 / 3) * (sc.e * field_source) ** (2 / 3)
extra_depth = 2 * level / (3 * sc.e * field_source) - ut / field_source
extra_oxide = extra_depth * eps_ox / eps_si
degeneracy = density_source / (n_c * np.sqrt(8))
gate_drop = (c_ox * v_ox) ** 2 / (2 * sc.e * eps_si * n_gate)
barrier, mass_ox = 3.1, 0.4 * sc.m_e
exponent = (4 * np.sqrt(2 * mass_ox) * sc.e**0.5
            * (barrier**1.5 - (barrier - v_ox) ** 1.5)
            / (3 * sc.hbar * field_ox))
leak = (sc.e**2 * sc.m_e / mass_ox * field_ox**2 / (8 * np.pi * sc.h * barrier)
        / (1 - np.sqrt(1 - v_ox / barrier)) ** 2 * np.exp(-exponent)
        * width * length)
hot = bias(vg_example, 350.0)

print(f"oxide {t_ox*1e9:.1f} nm, doping {doping*1e-6:.1e} cm^-3, T {T_ROOM:.0f} K")
print(f"W {width*1e6:.0f} um, L {length*1e6:.0f} um, mobility {mobility*1e4:.0f} cm2/Vs")
print(f"intrinsic density {ni_300*1e-6:.1e} cm^-3, gap {gap:.2f} eV")
print(f"gate {vg_example:.2f} V, drain {vd_example:.2f} V, source 0 V")
print(f"thermal voltage UT {ut*1e3:.3f} mV")
print(f"oxide capacitance {c_ox*100:.4f} uF/cm2")
print(f"body factor gamma {gamma:.4f} V^0.5")
print(f"Fermi potential {b.phi_f:.4f} V, flat band {b.v_fb:.4f} V")
print(f"pinch-off surface potential {b.psi_p:.4f} V")
print(f"slope factor n {b.n:.4f}; finite difference {-slope:.4f}")
print(f"constant ln(2n/(n-1)) {np.log(2*b.n/(b.n-1)):.4f}")
print(f"pinch-off voltage V_P {b.v_pinch:.4f} V, v_p {b.v_pinch/ut:.3f}")
print(f"v_p from Poisson in weak inversion {vp_poisson:.3f}")
print(f"charge unit 2 n Cox UT {charge_unit*c_ox*100:.5f} uC/cm2")
for v_channel in (0.0, 0.3, 0.6, 0.7, 0.9):
    q_reference = poisson(b, v_channel)[1] / charge_unit
    print(f"V {v_channel:.1f} V: v_p-v {(b.v_pinch-v_channel)/ut:.3f}, "
          f"q model {model_q(b, v_channel):.4e}, Poisson {q_reference:.4e}")
print(f"source charge, model {model_q(b,0)*charge_unit*c_ox*100:.4f} uC/cm2")
print(f"source charge, Poisson {charge_source*c_ox*100:.4f} uC/cm2")
print(f"largest charge error, 4 gate x 11 channel voltages {worst*100:.2f} %")
print(f"transport test to {vd_transport:.2f} V: invariant error {transport_error:.1e}")
print(f"transport test: drain voltage error {end_error:.1e} V")
print(f"specific current {i_spec*1e6:.4f} uA")
print(f"drain current, model {current_model*1e3:.4f} mA")
print(f"drain current, Poisson charge {current_poisson*1e3:.4f} mA")
print(f"source: tangent error {tangent_error:.4f}, thinning log {thinning:.4f} (units UT)")
print(f"source: net charge-sheet deviation {sheet_deviation:.4f} UT")
print(f"source: Poisson deviation {poisson_deviation:.4f} UT")
print(f"layer thickness: weak {thick_weak*1e9:.3f} nm, source {thick_source*1e9:.3f} nm")
print(f"thinning log from Poisson {thinning_poisson:.4f}")
print(f"velocity saturation current loss: L 1 um {velocity_loss(length)*100:.1f} %")
print(f"velocity saturation current loss: L 0.18 um {velocity_loss(0.18e-6)*100:.1f} %")
print(f"2D decay length {decay*1e9:.1f} nm")
print(f"exp(-L/2 decay): 1 um {np.exp(-length/(2*decay)):.1e}, "
      f"0.18 um {np.exp(-0.18e-6/(2*decay)):.1e}")
print(f"mean layer field: source {field_source*1e-8:.3f}, pinch-off {field_pinch*1e-8:.3f} MV/cm")
print(f"mobility spread for field^(-1/3) law {mobility_spread*100:.1f} %")
print(f"triangular-well estimate: quantum level {level/sc.e:.3f} eV, extra depth {extra_depth*1e9:.2f} nm")
print(f"oxide equivalent of extra depth only, V_P shift by confinement left out: {extra_oxide*1e9:.2f} nm = {extra_oxide/t_ox*100:.1f} % of oxide")
print(f"surface density {density_source*1e-6:.2e} cm^-3, band density {n_c*1e-6:.1e} cm^-3")
print(f"degeneracy shift, first order {degeneracy:.2f} UT")
print(f"gate drop by abrupt-depletion formula (too low for a drop near UT) at {n_gate*1e-6:.0e} cm^-3 {gate_drop*1e3:.1f} mV")
print(f"oxide field {field_ox*1e-8:.2f} MV/cm, gate tunnelling estimate {leak:.1e} A")
print(f"drain-end field estimate {(vd_example-b.v_pinch)/decay*1e-8:.3f} MV/cm")
print(f"at 350 K: V_P {hot.v_pinch:.4f} V, source q {model_q(hot,0):.3f}")
print("done: every assertion held")
```

Running it gives:

```
oxide 4.0 nm, doping 4.0e+17 cm^-3, T 300 K
W 10 um, L 1 um, mobility 300 cm2/Vs
intrinsic density 1.0e+10 cm^-3, gap 1.12 eV
gate 1.20 V, drain 1.20 V, source 0 V
thermal voltage UT 25.852 mV
oxide capacitance 0.8633 uF/cm2
body factor gamma 0.4221 V^0.5
Fermi potential 0.4525 V, flat band -1.0125 V
pinch-off surface potential 1.6711 V
slope factor n 1.1645; finite difference 1.1645
constant ln(2n/(n-1)) 2.6501
pinch-off voltage V_P 0.6976 V, v_p 26.982
v_p from Poisson in weak inversion 26.990
charge unit 2 n Cox UT 0.05198 uC/cm2
V 0.0 V: v_p-v 26.982, q model 1.2239e+01, Poisson 1.2365e+01
V 0.3 V: v_p-v 15.378, q model 6.7353e+00, Poisson 6.7354e+00
V 0.6 V: v_p-v 3.773, q model 1.6395e+00, Poisson 1.6311e+00
V 0.7 V: v_p-v -0.095, q model 4.0481e-01, Poisson 4.0458e-01
V 0.9 V: v_p-v -7.831, q model 3.9688e-04, Poisson 4.0007e-04
source charge, model 0.6362 uC/cm2
source charge, Poisson 0.6427 uC/cm2
largest charge error, 4 gate x 11 channel voltages 1.70 %
transport test to 0.75 V: invariant error 1.7e-10
transport test: drain voltage error 2.5e-11 V
specific current 4.0313 uA
drain current, model 0.6532 mA
drain current, Poisson charge 0.6550 mA
source: tangent error 0.4029, thinning log 0.3848 (units UT)
source: net charge-sheet deviation 0.0181 UT
source: Poisson deviation 0.2615 UT
layer thickness: weak 0.578 nm, source 0.394 nm
thinning log from Poisson 0.3833
velocity saturation current loss: L 1 um 9.5 %
velocity saturation current loss: L 0.18 um 36.8 %
2D decay length 26.4 nm
exp(-L/2 decay): 1 um 6.1e-09, 0.18 um 3.3e-02
mean layer field: source 0.666, pinch-off 0.451 MV/cm
mobility spread for field^(-1/3) law 13.9 %
triangular-well estimate: quantum level 0.133 eV, extra depth 0.94 nm
oxide equivalent of extra depth only, V_P shift by confinement left out: 0.31 nm = 7.9 % of oxide
surface density 1.02e+20 cm^-3, band density 2.8e+19 cm^-3
degeneracy shift, first order 1.29 UT
gate drop by abrupt-depletion formula (too low for a drop near UT) at 1e+20 cm^-3 30.4 mV
oxide field 2.91 MV/cm, gate tunnelling estimate 3.6e-17 A
drain-end field estimate 0.190 MV/cm
at 350 K: V_P 0.7154 V, source q 10.675
done: every assertion held
```
